# Finite-temperature Hartree–Fock theory from the Gibbs–Bogoliubov inequality

## Premises and conventions

Nonrelativistic electrons move in the field of fixed nuclei and are described in a space spanned by a finite number $M$ of orthonormal spin orbitals $\phi_p$. The Fock space has dimension $2^M$, so every trace below is a finite sum. In atomic units the Hamiltonian is

$$
\hat H=\sum_{pq}h_{pq}\,a_p^\dagger a_q+\frac14\sum_{pqrs}\langle pq\|rs\rangle\,a_p^\dagger a_q^\dagger a_s a_r . \tag{1}
$$

Here $h$ contains the kinetic energy and the nuclear attraction, and

$$
\langle pq|rs\rangle=\int\frac{\phi_p^*(1)\phi_q^*(2)\phi_r(1)\phi_s(2)}{r_{12}}\,d1\,d2,\qquad
\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle ,
$$

where the integrations include the spin sums. The constant nuclear repulsion is omitted from all energies. The number operators are $\hat n_p=a_p^\dagger a_p$ and $\hat N=\sum_p\hat n_p$.

The electrons exchange energy and particles with a reservoir at temperature $T>0$ and chemical potential $\mu$. With $\beta=1/k_BT$, the Gibbs state and its grand potential are

$$
\hat\rho_G=\frac{e^{-\beta(\hat H-\mu\hat N)}}{Z},\qquad Z=\operatorname{Tr}e^{-\beta(\hat H-\mu\hat N)},\qquad \Omega_G=-k_BT\ln Z . \tag{2}
$$

Thus $\Omega_G$ belongs to the fully interacting Hamiltonian (1) in the chosen orbital space, and all bounds refer to that same space.

## The variational bound

For a density operator $\hat\rho$ (Hermitian, non-negative, of unit trace) define, with $0\ln0=0$,

$$
\Omega[\hat\rho]=\operatorname{Tr}\hat\rho\,(\hat H-\mu\hat N)+k_BT\operatorname{Tr}\hat\rho\ln\hat\rho . \tag{3}
$$

The logarithm of (2) gives $\hat H-\mu\hat N=\Omega_G-k_BT\ln\hat\rho_G$, and therefore

$$
\Omega[\hat\rho]-\Omega_G=k_BT\operatorname{Tr}\hat\rho\,(\ln\hat\rho-\ln\hat\rho_G).
$$

Let $\hat\rho$ have eigenvalues $P_i$ and eigenvectors $|i\rangle$, and let $\hat\rho_G$ have eigenvalues $Q_j>0$ and eigenvectors $|j'\rangle$. By completeness, the numbers $c_{ij}=|\langle i|j'\rangle|^2$ sum to one over either index. The inequality $\ln y\ge1-1/y$ implies $P\ln(P/Q)\ge P-Q$, which also holds at $P=0$. Hence

$$
\operatorname{Tr}\hat\rho\,(\ln\hat\rho-\ln\hat\rho_G)=\sum_{ij}c_{ij}P_i\ln\frac{P_i}{Q_j}\ \ge\ \sum_{ij}c_{ij}(P_i-Q_j)=1-1=0 . \tag{4}
$$

Equality requires $P_i=Q_j$ whenever $c_{ij}\ne0$. In that case $\hat\rho|j'\rangle=Q_j|j'\rangle$ for every $j$, so that $\hat\rho=\hat\rho_G$. The Gibbs state is the unique minimum of (3).

Now take as trial state the Gibbs state $\hat\rho_0$ of another Hamiltonian $\hat H_0$ at the same $T$ and $\mu$, with grand potential $\Omega_0$. Inserting $k_BT\ln\hat\rho_0=\Omega_0-(\hat H_0-\mu\hat N)$ into (3) gives the **Gibbs–Bogoliubov inequality**

$$
\Omega_G\le\Omega[\hat\rho_0]=\Omega_0+\langle\hat H-\hat H_0\rangle_0 , \tag{5}
$$

where $\langle\cdots\rangle_0$ is the average in $\hat\rho_0$. The proof does not require $\hat H$ and $\hat H_0$ to commute.

## One-body ensembles

The Hartree–Fock approximation consists in restricting $\hat H_0$ to Hermitian one-body operators that conserve particle number. In its own eigenorbitals such an operator is $\hat H_0=\sum_p\lambda_p\hat n_p$. Since (1) has the same form in every orthonormal basis, we may write it in these orbitals. The variational parameters are the orbitals and the real numbers $\lambda_p$.

The $\hat n_p$ commute and have eigenvalues 0 and 1, so the trial state factorises:

$$
\hat\rho_0=\prod_p\big[n_p\hat n_p+(1-n_p)(1-\hat n_p)\big],\qquad n_p=\frac1{1+e^{\beta(\lambda_p-\mu)}} . \tag{6}
$$

It is a mixture of Slater determinants in which each spin orbital is occupied independently with probability $n_p$. The map from $\lambda_p$ to $n_p\in(0,1)$ is one-to-one, so the $n_p$ can replace the $\lambda_p$ as parameters. The logarithm of the probability of a determinant is a sum over spin orbitals, and averaging it gives the entropy

$$
S=-k_B\operatorname{Tr}\hat\rho_0\ln\hat\rho_0=-k_B\sum_p\big[n_p\ln n_p+(1-n_p)\ln(1-n_p)\big]. \tag{7}
$$

A string of operators has a nonzero expectation value in a determinant when it restores the orbitals it has emptied, and a zero value otherwise. For $a_p^\dagger a_q^\dagger a_sa_r$ this requires $p\ne q$ and either $(r,s)=(p,q)$, which gives $\hat n_p\hat n_q$, or $(r,s)=(q,p)$, which gives $-\hat n_p\hat n_q$. Independence of the occupations then yields

$$
\langle a_p^\dagger a_q\rangle_0=n_p\delta_{pq},\qquad
\langle a_p^\dagger a_q^\dagger a_sa_r\rangle_0=n_pn_q(\delta_{pr}\delta_{qs}-\delta_{ps}\delta_{qr}). \tag{8}
$$

The second formula includes $p=q$, where both sides vanish. Because $\langle pq\|qp\rangle=-\langle pq\|pq\rangle$, its two terms contribute equally to the mean energy:

$$
E=\langle\hat H\rangle_0=\sum_pn_ph_{pp}+\frac12\sum_{pq}n_pn_q\langle pq\|pq\rangle . \tag{9}
$$

With $N=\sum_pn_p$, the bound (5) becomes

$$
\Omega=E-\mu N-TS\ \ge\ \Omega_G \tag{10}
$$

for any orthonormal orbitals and any occupations.

## Minimisation

The function (10) extends continuously to the closed intervals $0\le n_p\le1$. These intervals and the group of unitary orbital transformations are compact, so a minimum exists. We find the conditions it satisfies.

**First variation of the energy.** Introduce the one-particle density matrix $\gamma=\sum_pn_p|\phi_p\rangle\langle\phi_p|$. In an arbitrary fixed orthonormal basis, (9) reads

$$
E=\sum_{pr}h_{pr}\gamma_{rp}+\frac12\sum_{pqrs}\langle pq\|rs\rangle\gamma_{rp}\gamma_{sq}.
$$

The symmetry $\langle pq\|rs\rangle=\langle qp\|sr\rangle$ makes the variations of the two factors $\gamma$ equal, which cancels the factor $1/2$:

$$
\delta E=\operatorname{tr}(f\,\delta\gamma),\qquad f_{pr}=h_{pr}+\sum_{qs}\langle pq\|rs\rangle\gamma_{sq}, \tag{11}
$$

with the trace taken over the orbital space. In the orbitals that diagonalise $\gamma$, the matrix elements are $f_{pr}=h_{pr}+\sum_qn_q\langle pq\|rq\rangle$. They are those of the **Fock operator**

$$
f=h+\sum_qn_q\,(J_q-K_q), \tag{12}
$$

projected on the orbital space, where the Coulomb and exchange operators act as

$$
J_q\phi(1)=\phi(1)\int\frac{|\phi_q(2)|^2}{r_{12}}\,d2,\qquad
K_q\phi(1)=\phi_q(1)\int\frac{\phi_q^*(2)\phi(2)}{r_{12}}\,d2 .
$$

**Orbitals.** At fixed occupations $N$ and $S$ are constant. Infinitesimal unitary transformations are built from phase changes, which leave $\gamma$ unchanged, and from pair rotations $\delta\phi_p=z\phi_q$, $\delta\phi_q=-z^*\phi_p$ with small complex $z$. A pair rotation gives

$$
\delta\gamma=(n_p-n_q)\big(z|\phi_q\rangle\langle\phi_p|+z^*|\phi_p\rangle\langle\phi_q|\big),
$$

and by (11)

$$
\delta\Omega=\delta E=2(n_p-n_q)\operatorname{Re}(z f_{pq}). \tag{13}
$$

Choosing $z$ real and then imaginary shows that $(n_p-n_q)f_{pq}=0$ at the minimum. Thus $f$ does not couple orbitals of different occupation. Within a set of equally occupied orbitals, a unitary transformation changes neither $\gamma$ nor $f$ nor $\Omega$, and we use this freedom to diagonalise the Hermitian matrix $f$ there. The orbitals can therefore be chosen to satisfy

$$
f\phi_p=\varepsilon_p\phi_p,\qquad \varepsilon_p=h_{pp}+\sum_qn_q\langle pq\|pq\rangle . \tag{14}
$$

**Occupations.** At fixed orbitals, $\delta\gamma=|\phi_p\rangle\langle\phi_p|\,\delta n_p$, so (11) gives $\partial E/\partial n_p=f_{pp}$. Together with (7),

$$
\frac{\partial\Omega}{\partial n_p}=f_{pp}-\mu+k_BT\ln\frac{n_p}{1-n_p}. \tag{15}
$$

Since $f_{pp}$ is bounded and $T>0$, this derivative tends to $-\infty$ as $n_p\to0$ and to $+\infty$ as $n_p\to1$. The minimum consequently lies in the interior, where (15) vanishes. With $f_{pp}=\varepsilon_p$ the solution is the Fermi–Dirac distribution

$$
n_p=\frac1{1+\exp[(\varepsilon_p-\mu)/k_BT]}. \tag{16}
$$

Equations (12), (14) and (16) are the **finite-temperature Hartree–Fock equations**. They must be solved self-consistently, because $f$ depends on both orbitals and occupations. Comparison of (16) with (6) gives $\lambda_p=\varepsilon_p$: the optimal trial Hamiltonian is the Fock operator of its own ensemble. Conversely, every solution makes (13) and (15) vanish and is a stationary point. Each solution supplies an upper bound by (10), and the one of lowest $\Omega$ is the best bound among the ensembles (6).

## Consequences

**The stationary value.** By (14), the sum $\sum_pn_p\varepsilon_p=\langle\hat H_0\rangle_0$ contains the interaction energy of (9) twice. Hence $\langle\hat H-\hat H_0\rangle_0$ is minus the interaction energy. The trial partition function is the product of the factors $1+e^{-\beta(\varepsilon_p-\mu)}$, so (5) gives

$$
\Omega_{\rm HF}=-k_BT\sum_p\ln\!\big[1+e^{-\beta(\varepsilon_p-\mu)}\big]-\frac12\sum_{pq}n_pn_q\langle pq\|pq\rangle\ \ge\ \Omega_G . \tag{17}
$$

**Orbital energies as derivatives.** Prescribe the occupations, and let the orbitals relax so that they satisfy (14) along a branch differentiable in the $n_p$. The total derivative of $E$ with respect to one occupation consists of the explicit derivative $f_{pp}$ and a term from the change of the orbitals. The latter vanishes by (13), since $f$ is diagonal. Therefore

$$
\frac{dE}{dn_p}=\varepsilon_p , \tag{18}
$$

with the other occupations held fixed. Moreover $\langle pp\|pp\rangle=0$, so at frozen orbitals $E$ is linear in each single $n_p$, and $E(n_p=1)-E(n_p=0)=\varepsilon_p$. When the other occupations are integers, this is Koopmans' relation.

**Thermodynamic derivatives.** Along a differentiable branch of solutions, stationarity removes the implicit dependence of (10) on $T$ and $\mu$. The explicit dependence leaves $d\Omega_{\rm HF}=-S\,dT-N\,d\mu$. If the mean electron number is prescribed, $\mu$ is fixed by $\sum_pn_p=N$ and acts as the Lagrange multiplier for the free energy $F=E-TS=\Omega_{\rm HF}+\mu N$, which obeys $dF=-S\,dT+\mu\,dN$.

**Zero temperature.** If every $\varepsilon_p-\mu$ stays bounded away from zero as $T\to0$, the occupations (16) tend to 0 or 1. The sum in (12) then runs over the occupied orbitals, and (14) becomes the Hartree–Fock equation for a single determinant.

## Illustration: minimal-basis H₂ with thermal smearing

**The model.** Place one normalised Gaussian $\chi=(2\alpha/\pi)^{3/4}e^{-\alpha r^2}$ on each of two protons $A$ and $B$. We take an assumed exponent $\alpha$ = 0.4 $a_0^{-2}$ and an assumed separation $R$ = 1.4 $a_0$, where $a_0$ is the bohr. All numbers below belong to this model with $M=4$, and energies are in hartree, $E_h$.

The overlap is $\eta=e^{-\alpha R^2/2}$. The product $\chi_A\chi_B$ equals $\eta$ times a unit Gaussian charge of exponent $2\alpha$ at the midpoint. The potential of such a charge at distance $d$, and the repulsion of two such charges a distance $d$ apart, are

$$
v(d)=\frac{\operatorname{erf}(\sqrt{2\alpha}\,d)}{d},\qquad w(d)=\frac{\operatorname{erf}(\sqrt{\alpha}\,d)}{d},
$$

with $v(0)=2\sqrt{2\alpha/\pi}$ and $w(0)=2\sqrt{\alpha/\pi}$. Including the kinetic energy,

$$
h_{AA}=\tfrac32\alpha-v(0)-v(R),\qquad h_{AB}=\eta\left[\tfrac12\alpha(3-\alpha R^2)-2v(R/2)\right].
$$

The even and odd orbitals are $g,u=(\chi_A\pm\chi_B)/\sqrt{2(1\pm\eta)}$. Define $J_{gg}=\langle gg|gg\rangle$, $J_{uu}=\langle uu|uu\rangle$, $J_{gu}=\langle gu|gu\rangle$ and $K_{gu}=\langle gu|ug\rangle$. Expanding the orbital products, with the upper sign for $g$, gives

$$
h_{g,u}=\frac{h_{AA}\pm h_{AB}}{1\pm\eta},\qquad
J_{gg,uu}=\frac{(1+2\eta^2)w(0)+w(R)\pm4\eta\,w(R/2)}{2(1\pm\eta)^2},
$$

$$
J_{gu}=\frac{(1-2\eta^2)w(0)+w(R)}{2(1-\eta^2)},\qquad K_{gu}=\frac{w(0)-w(R)}{2(1-\eta^2)} .
$$

| $h_g$ | $h_u$ | $J_{gg}$ | $J_{uu}$ | $J_{gu}$ | $K_{gu}$ |
|---|---|---|---|---|---|
| -1.1781 | -0.5041 | 0.6658 | 0.5673 | 0.5759 | 0.1378 |

**Self-consistency.** We seek a solution with orbitals $g$ and $u$ and occupations $n_g$ and $n_u$ for each spin. Integrals containing an odd number of $u$ orbitals vanish by inversion symmetry, so $f$ is diagonal. With $W=2J_{gu}-K_{gu}$, (9) and (14) become

$$
E=2n_gh_g+2n_uh_u+n_g^2J_{gg}+n_u^2J_{uu}+2n_gn_uW,
$$

$$
\varepsilon_g=h_g+n_gJ_{gg}+n_uW,\qquad \varepsilon_u=h_u+n_uJ_{uu}+n_gW .
$$

For $N=2$, put $n_u=x$ and $n_g=1-x$. By (16), the two occupations sum to one when $\mu=(\varepsilon_g+\varepsilon_u)/2$. The gap is $\Delta=\varepsilon_u-\varepsilon_g=\Delta_0-Cx$, where $\Delta_0=h_u-h_g+W-J_{gg}$ = 1.0223 $E_h$ and $C=2W-J_{gg}-J_{uu}$ = 0.7949 $E_h$. The problem reduces to

$$
x=\frac1{1+\exp[(\Delta_0-Cx)/2k_BT]} . \tag{19}
$$

In terms of $t=1-2x$ this reads $t=\tanh(\Delta/4k_BT)$. Since $\Delta_0>C>0$, the gap is positive for $0\le x\le1$, so a root must have $t>0$. On $0\le t\le1$ the right side is concave in $t$, positive at $t=0$ and below one at $t=1$. Equation (19) therefore has a unique root.

The energy and entropy are

$$
E=2h_g+J_{gg}+2\Delta_0x-Cx^2,\qquad S=-4k_B\big[x\ln x+(1-x)\ln(1-x)\big],
$$

and $\Omega_{\rm HF}=E-2\mu-TS$. The derivative $dE/dx=2\Delta$ agrees with (18), because two spin orbitals gain the occupation $dx$ and two lose it.

**The interacting grand potential.** The Hamiltonian conserves electron number, spin projection and parity. Among the 16 determinants, these symmetries leave two pairs coupled, each by a matrix element of magnitude $K_{gu}$: the closed shells $g^2$ and $u^2$, and the two open-shell determinants of zero spin projection. Write $E_g=2h_g+J_{gg}$ and $E_u=2h_u+J_{uu}$. The diagonal elements follow from (9) with integer occupations, and diagonalising the two pairs gives the levels:

| Electrons $N_i$ | Energy $E_i$ | Degeneracy $d_i$ |
|---|---|---|
| 0 | $0$ | 1 |
| 1 | $h_g$ and $h_u$ | 2 each |
| 2 | $\tfrac12(E_g+E_u)\pm\sqrt{\tfrac14(E_u-E_g)^2+K_{gu}^2}$ | 1 each |
| 2 | $h_g+h_u+J_{gu}-K_{gu}$ | 3 |
| 2 | $h_g+h_u+J_{gu}+K_{gu}$ | 1 |
| 3 | $E_g+h_u+W$ and $E_u+h_g+W$ | 2 each |
| 4 | $E_g+E_u+2W$ | 1 |

Then $\Omega_G=-k_BT\ln\sum_id_i\,e^{-\beta(E_i-\mu N_i)}$. As (10) requires, it is evaluated at the same $T$ and $\mu$ as the Hartree–Fock solution.

**Results.** Solving (19) for three smearing widths $k_BT$ gives:

| $k_BT$ ($E_h$) | 0.1 | 0.2 | 0.3 |
|---|---|---|---|
| $x=n_u$ | 0.00614 | 0.0840 | 0.190 |
| $\Delta$ ($E_h$) | 1.0174 | 0.9555 | 0.8715 |
| $\mu$ ($E_h$) | -0.0015 | -0.0053 | -0.0105 |
| $E$ ($E_h$) | -1.6779 | -1.5242 | -1.3314 |
| $S/k_B$ | 0.1495 | 1.1541 | 1.9426 |
| $\Omega_{\rm HF}$ ($E_h$) | -1.6899 | -1.7444 | -1.8931 |
| $\Omega_G$ ($E_h$) | -1.7075 | -1.7922 | -1.9631 |
| $\Omega_{\rm HF}-\Omega_G$ ($E_h$) | 0.0176 | 0.0478 | 0.0700 |

As the temperature rises, occupation moves from $g$ to $u$, and the gap narrows because $C>0$. At $k_BT$ = 0.2 $E_h$, smearing with the gap frozen at $\Delta_0$ would give $x$ = 0.0720 in place of 0.0840, and a value of (10) higher by 6.7 × 10⁻⁴ $E_h$ at the same $\mu$. At each of the three temperatures the self-consistent $\Omega_{\rm HF}$ lies above $\Omega_G$, in accordance with the Gibbs–Bogoliubov inequality.